# The Tinkham transmission formula and terahertz measurement of metal sheet resistance: test program

```python
"""Thin-film (Tinkham) transmission and its inversion to sheet resistance.

Result under test: for a thin conducting film on a substrate of index n,
    T = E_coated / E_bare = (1 + n) / (1 + n + y),   y = Z0 / Rs,
    Rs = Z0 / (1 + n) * T / (1 - T).
Z0 = impedance of free space (4 pi / c in Gaussian units), Rs = sheet
resistance, T = ratio for the first transmitted pulse. Time factor exp(-i w t).
The reference calculation solves Maxwell's equations through layers of finite
thickness, without the thin-sheet boundary condition.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

c, eps0, mu0 = const.c, const.epsilon_0, const.mu_0
Z0 = mu0 * c

# Round model parameters (SI)
n = 3.4                 # substrate index
d = 10e-9               # film thickness
rho = 20e-8             # film resistivity, ohm m
tau = 10e-15            # Drude scattering time
eps_b = 10.0            # background permittivity of the film
L = 500e-6              # substrate thickness
f0 = 1e12               # analysis frequency
w0 = 2 * np.pi * f0
k0 = w0 / c
Rs = rho / d
y0 = Z0 / Rs


def film_eps(f, resistivity, scatter=0.0, background=eps_b):
    w = 2 * np.pi * f
    sigma = 1 / resistivity / (1 - 1j * w * scatter)
    return background + 1j * sigma / (eps0 * w)


def stack(layers, f, n_in=1.0, n_out=n, sine=0.0, pol="s"):
    """Exact t and r; layers are (permittivity, thickness), front to back.

    Tangential fields obey E' = i k a H and H' = i k b E in each layer.
    """
    k = 2 * np.pi * f / c

    def admittance(index):
        root = np.sqrt(index**2 - sine**2)
        return root if pol == "s" else index**2 / root

    u, v = 1.0 + 0j, admittance(n_out) + 0j
    for eps, thick in reversed(layers):
        a, b = (1.0, eps - sine**2) if pol == "s" else (1 - sine**2 / eps, eps)
        root = np.sqrt(a * b + 0j)
        cs, sn = np.cos(k * thick * root), np.sin(k * thick * root)
        u, v = cs * u - 1j * sn * a / root * v, cs * v - 1j * sn * b / root * u
    t = 2 / (u + v / admittance(n_in))
    return t, t * u - 1


def exact_ratio(layers, f=f0, **kw):
    total = sum(thick for _, thick in layers)
    return stack(layers, f, **kw)[0] / stack([(1.0, total)], f, **kw)[0]


def invert(T, index=n):
    return Z0 / (1 + index) * T / (1 - T)


# Thin-sheet formula against finite slabs, from both sides
for R in (5.0, 20.0, 100.0):
    slab = [(film_eps(f0, R * d), d)]
    formula = (1 + n) / (1 + n + Z0 / R)
    for sides in ((1.0, n), (n, 1.0)):
        T = exact_ratio(slab, n_in=sides[0], n_out=sides[1])
        assert abs(T / formula - 1) < 5e-3       # finite-thickness phase
        assert abs(abs(T) / formula - 1) < 1e-4
        assert abs(invert(abs(T)) / R - 1) < 1e-4


# Direct integration of Maxwell's equations, uniform and graded films
def integrate_film(profile):
    def rhs(x, s):
        eps = eps_b + 1j * profile(x) / (rho * eps0 * w0)
        return [1j * k0 * d * s[1], 1j * k0 * d * eps * s[0]]
    sol = solve_ivp(rhs, (1.0, 0.0), np.array([1, n], dtype=complex),
                    method="DOP853", rtol=1e-11, atol=1e-12)
    return 2 / (sol.y[0, -1] + sol.y[1, -1])


t_film, r_film = stack([(film_eps(f0, rho), d)], f0)
assert abs(integrate_film(lambda x: 1.0) / t_film - 1) < 1e-8


def graded(x):
    return 0.3 + 1.5 * x**2


T_graded = abs(integrate_film(graded)) * (1 + n) / 2
R_graded = Rs / quad(graded, 0, 1)[0]
assert abs(invert(T_graded) / R_graded - 1) < 1e-4

# Energy balance: Joule loss of the sheet
P_ref, P_trans = abs(r_film)**2, n * abs(t_film)**2
P_abs = 1 - P_ref - P_trans
assert abs(P_abs / (y0 * abs(2 / (1 + n + y0))**2) - 1) < 2e-3

# Resistive liner in parallel with the metal
d_liner, rho_liner = 2e-9, 200e-8
R_pair = 1 / (d / rho + d_liner / rho_liner)
T_pair = abs(exact_ratio([(film_eps(f0, rho), d),
                          (film_eps(f0, rho_liner), d_liner)]))
assert abs(invert(T_pair) / R_pair - 1) < 1e-4

# First thickness correction, at fixed sheet resistance
thin = 1e-10
T_thin = exact_ratio([(film_eps(f0, Rs * thin), thin)])
slope = ((1 + n) / T_thin - (1 + n + y0)) / (-1j * k0 * thin)
bracket = eps_b - 1 + (n - 1) * y0 / 2 + y0**2 / 6
assert abs(slope / bracket - 1) < 2e-3

# Amplitude error from the skin effect, displacement current left out
delta = np.sqrt(2 * rho / (mu0 * w0))
d_test = 50e-9
y_test, q = Z0 * d_test / rho, (d_test / delta)**2
T_test = abs(exact_ratio([(film_eps(f0, rho, background=0.0), d_test)]))
rise = (1 + n) * (1 / T_test - 1) - y_test
rise_formula = q**2 * ((1 + n + y_test / 3)**2 / (2 * (1 + n + y_test))
                       - (1 + n) / 6 - y_test / 30)
assert abs(rise / rise_formula - 1) < 0.03       # small n*k*d terms remain

# Drude response in the sheet limit
T_drude = exact_ratio([(film_eps(f0, Rs * thin, tau), thin)])
x = w0 * tau
drude_shift = invert(abs(T_drude)) / Rs - 1
drude_formula = x**2 * (1 - y0 / (2 * (1 + n + y0)))
assert abs(drude_shift - drude_formula) < 5e-5   # fourth order in w*tau
assert abs(invert(T_drude).real / Rs - 1) < 1e-4

# Oblique incidence
angle = np.radians(10)
sine = np.sin(angle)
cos_in, cos_sub = np.cos(angle), np.sqrt(1 - (sine / n)**2)
tilt = {}
for pol, total in (("s", cos_in + n * cos_sub), ("p", 1 / cos_in + n / cos_sub)):
    T = abs(exact_ratio([(film_eps(f0, rho), d)], sine=sine, pol=pol))
    tilt[pol] = invert(T) / Rs - 1
    assert abs(tilt[pol] - (total / (1 + n) - 1)) < 5e-5

# Error propagation and the best-conditioned sheet resistance
dT, dn = 1e-3, 0.01
T0 = (1 + n) / (1 + n + y0)
noise = (invert(T0 + dT) - invert(T0 - dT)) / (2 * Rs)
assert abs(noise / (dT / (T0 * (1 - T0))) - 1) < 1e-3
index_shift = invert(T0, n + dn) / Rs - 1
assert abs(index_shift / (-dn / (1 + n)) - 1) < 0.01
R_grid = np.geomspace(20, 400, 4001)
T_grid = (1 + n) / (1 + n + Z0 / R_grid)
spread = (invert(T_grid + dT) - invert(T_grid - dT)) / R_grid
R_best = R_grid[np.argmin(spread)]
assert abs(R_best / (Z0 / (1 + n)) - 1) < 0.02

# Simulated time-domain measurement through the complete substrate
dt, N = 5e-15, 40000
time = np.arange(N) * dt
freq = np.fft.rfftfreq(N, dt)
start, width = 5e-12, 0.15e-12
pulse = -(time - start) / width * np.exp(-(time - start)**2 / (2 * width**2))
spectrum = np.fft.rfft(pulse)
bin0 = int(round(f0 * N * dt))
transit = n * L / c


def trace(layers):
    transfer = np.zeros(len(freq), dtype=complex)
    transfer[1:] = stack(layers, freq[1:], n_out=1.0)[0]
    # numpy synthesizes with exp(+i w t), hence the complex conjugate
    return np.fft.irfft(spectrum * np.conj(transfer), N)


eps_metal = film_eps(freq[1:], rho, tau)
bare = trace([(1.0, d), (n**2, L)])
coated = trace([(eps_metal, d), (n**2, L)])
gate1 = time < start + 2 * transit
gate2 = (~gate1) & (time < start + 4 * transit)


def spectral(signal):
    return np.conj(np.fft.rfft(signal))


T_gate = spectral(coated * gate1)[bin0] / spectral(bare * gate1)[bin0]
assert abs(T_gate - exact_ratio([(film_eps(f0, rho, tau), d)])) < 1e-6
R_gate = invert(abs(T_gate))
Z_gate = invert(T_gate)
assert abs(R_gate / Rs - 1) < 0.005
assert abs(Z_gate.real / Rs - 1) < 0.002
tau_gate = -Z_gate.imag / Z_gate.real / w0
peak_ratio = np.max(np.abs(coated * gate1)) / np.max(np.abs(bare * gate1))
R_peak = invert(peak_ratio)
assert abs(R_peak / Rs - 1) < 0.01

# Echo strengths, including their signs
r_back = (n - 1) / (n + 1)
echo = {}
for name, signal, y in (("bare", bare, 0.0),
                        ("coated", coated, y0 / (1 - 1j * x))):
    value = spectral(signal * gate2)[bin0] / spectral(signal * gate1)[bin0]
    value *= np.exp(-2j * k0 * n * L)
    assert abs(value - r_back * (n - 1 - y) / (n + 1 + y)) < 1e-3
    echo[name] = value.real
assert echo["bare"] > 0 > echo["coated"]

# Ungated spectra
band = (freq > 0.9e12) & (freq < 1.1e12)
T_all = np.abs(spectral(coated)[band] / spectral(bare)[band])
R_all = invert(T_all)
assert R_all.min() < 0.7 * Rs and R_all.max() > 1.3 * Rs

# Coated substrate thicker than the bare one
mismatch = 1e-6
bare_m = trace([(1.0, d), (n**2, L), (1.0, mismatch)])
coated_m = trace([(eps_metal, d), (n**2, L + mismatch)])
T_mis = spectral(coated_m * gate1)[bin0] / spectral(bare_m * gate1)[bin0]
phase = np.angle(T_mis / T_gate)
assert abs(phase - k0 * (n - 1) * mismatch) < 1e-6
assert abs(abs(T_mis / T_gate) - 1) < 1e-6
Z_mis = invert(T_mis)
tau_mis = -Z_mis.imag / Z_mis.real / w0

# Gaussian conversion from conductivity in 1/s and lengths in cm
sigma_gauss = 1 / (rho * 4 * np.pi * eps0)
R_gauss = 1 / (sigma_gauss * d * 100)
assert abs(4 * np.pi / (c * 100) / R_gauss / y0 - 1) < 1e-8

print(f"Film thickness: {d*1e9:.1f} nm; resistivity: {rho*1e8:.1f} uohm cm")
print(f"Scattering time: {tau*1e15:.1f} fs; background permittivity: {eps_b:.1f}")
print(f"Substrate index: {n:.2f}; thickness: {L*1e6:.0f} um")
print(f"Frequency: {f0/1e12:.2f} THz; Z0: {Z0:.3f} ohm")
print(f"True dc sheet resistance: {Rs:.3f} ohm/sq = {R_gauss:.4e} s/cm")
print(f"Gaussian conductivity: {sigma_gauss:.4e} 1/s")
print(f"y = Z0/Rs: {y0:.4f}; ideal ratio T: {T0:.5f}")
print(f"Skin depth: {delta*1e9:.1f} nm; (d/skin depth)^2: {(d/delta)**2:.5f}")
print(f"k0*d: {k0*d:.4e}; thickness bracket: {bracket:.2f}")
print(f"Quadrature thickness term / y: {k0*d*bracket/y0:.5f}")
print(f"Displacement/conduction current: {w0*eps0*eps_b*rho:.3e}")
print(f"Power reflected, transmitted, absorbed: {P_ref:.4f}, {P_trans:.4f}, {P_abs:.4f}")
print(f"Gated amplitude ratio: {abs(T_gate):.5f}; phase: {np.angle(T_gate):.5f} rad")
print(f"Rs from gated amplitude: {R_gate:.3f} ohm/sq")
print(f"Rs from complex ratio, real part: {Z_gate.real:.3f} ohm/sq")
print(f"Scattering time from complex ratio: {tau_gate*1e15:.2f} fs")
print(f"Pulse peak ratio: {peak_ratio:.5f}; Rs from it: {R_peak:.3f} ohm/sq")
print(f"Echo delay: {2*transit*1e12:.2f} ps")
print(f"Echo/first pulse, bare: {echo['bare']:+.4f}; coated: {echo['coated']:+.4f}")
print(f"Ungated Rs, 0.9-1.1 THz: {R_all.min():.2f} to {R_all.max():.2f} ohm/sq")
print(f"omega*tau: {x:.5f}; Drude shift of amplitude Rs: {100*drude_shift:+.3f} %")
print(f"Tilt 10 deg, shift of Rs: s {100*tilt['s']:+.3f} %, p {100*tilt['p']:+.3f} %")
print(f"Ratio error {dT:.3f} gives Rs error: {100*noise:.3f} %")
print(f"Index error +{dn:.2f} gives Rs shift: {100*index_shift:+.3f} %")
print(f"Best-conditioned Rs, Z0/(1+n): {Z0/(1+n):.2f} ohm/sq; scan: {R_best:.2f}")
print(f"Substrate mismatch: {mismatch*1e6:.1f} um; added phase: {phase:.5f} rad")
print(f"With mismatch: amplitude Rs {invert(abs(T_mis)):.3f} ohm/sq")
print(f"With mismatch: complex Rs {Z_mis.real:.3f} ohm/sq, tau {tau_mis*1e15:.2f} fs")
print(f"Liner: {d_liner*1e9:.1f} nm, {rho_liner*1e8:.0f} uohm cm")
print(f"Film + liner Rs: parallel {R_pair:.3f}, inverted {invert(T_pair):.3f} ohm/sq")
print(f"Graded film Rs: integral {R_graded:.3f}, inverted {invert(T_graded):.3f} ohm/sq")
print("Thickness scan at fixed resistivity, real conductivity:")
for thickness in (10e-9, 50e-9, 100e-9, 200e-9, 400e-9):
    true_R = rho / thickness
    amp = abs(exact_ratio([(film_eps(f0, rho), thickness)]))
    got = invert(amp)
    print(f"  {thickness*1e9:.0f} nm: T {amp:.5f}, true Rs {true_R:.3f}, "
          f"inverted {got:.4f} ohm/sq, error {100*(got/true_R-1):+.3f} %")
print("all good")
```

It prints:

```
Film thickness: 10.0 nm; resistivity: 20.0 uohm cm
Scattering time: 10.0 fs; background permittivity: 10.0
Substrate index: 3.40; thickness: 500 um
Frequency: 1.00 THz; Z0: 376.730 ohm
True dc sheet resistance: 20.000 ohm/sq = 2.2253e-11 s/cm
Gaussian conductivity: 4.4938e+16 1/s
y = Z0/Rs: 18.8365; ideal ratio T: 0.18936
Skin depth: 225.1 nm; (d/skin depth)^2: 0.00197
k0*d: 2.0958e-04; thickness bracket: 90.74
Quadrature thickness term / y: 0.00101
Displacement/conduction current: 1.113e-04
Power reflected, transmitted, absorbed: 0.8353, 0.0252, 0.1395
Gated amplitude ratio: 0.18971; phase: -0.05004 rad
Rs from gated amplitude: 20.046 ohm/sq
Rs from complex ratio, real part: 20.001 ohm/sq
Scattering time from complex ratio: 9.84 fs
Pulse peak ratio: 0.19014; Rs from it: 20.102 ohm/sq
Echo delay: 11.34 ps
Echo/first pulse, bare: +0.2975; coated: -0.3857
Ungated Rs, 0.9-1.1 THz: 9.11 to 57.14 ohm/sq
omega*tau: 0.06283; Drude shift of amplitude Rs: +0.235 %
Tilt 10 deg, shift of Rs: s -0.446 %, p +0.452 %
Ratio error 0.001 gives Rs error: 0.651 %
Index error +0.01 gives Rs shift: -0.227 %
Best-conditioned Rs, Z0/(1+n): 85.62 ohm/sq; scan: 85.64
Substrate mismatch: 1.0 um; added phase: 0.05030 rad
With mismatch: amplitude Rs 20.046 ohm/sq
With mismatch: complex Rs 20.046 ohm/sq, tau -0.05 fs
Liner: 2.0 nm, 200 uohm cm
Film + liner Rs: parallel 19.608, inverted 19.608 ohm/sq
Graded film Rs: integral 25.000, inverted 25.000 ohm/sq
Thickness scan at fixed resistivity, real conductivity:
  10 nm: T 0.18936, true Rs 20.000, inverted 20.0000 ohm/sq, error -0.000 %
  50 nm: T 0.04463, true Rs 4.000, inverted 3.9997 ohm/sq, error -0.007 %
  100 nm: T 0.02280, true Rs 2.000, inverted 1.9981 ohm/sq, error -0.096 %
  200 nm: T 0.01138, true Rs 1.000, inverted 0.9856 ohm/sq, error -1.437 %
  400 nm: T 0.00479, true Rs 0.500, inverted 0.4122 ohm/sq, error -17.558 %
all good
```
